# Step repulsion from the terrace-width variance of a vicinal surface: a program that tests the result

```python
"""
Result under test: if terrace widths s (in units of their mean) follow the
generalised Wigner distribution P(s) = a s^rho exp(-b s^2), a variance of
0.1045 means rho = 4 and A*beta/(kT)^2 = 2 within rounding.
A: strength of the step repulsion, energy per step length = A/d^2 (eV nm)
beta: step stiffness (eV/nm);  kT: thermal energy (eV);  L: mean width (nm)
strength: the dimensionless repulsion A*beta/(kT)^2 = rho(rho-2)/4
"""
import numpy as np
import mpmath as mp
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import gammaln, digamma

rng = np.random.default_rng(12345)


def b_of(rho):
    return np.exp(2 * (gammaln((rho + 2) / 2) - gammaln((rho + 1) / 2)))


def a_of(rho):
    return 2 * np.exp((rho + 1) / 2 * np.log(b_of(rho))
                      - gammaln((rho + 1) / 2))


def variance_of(rho):
    return (rho + 1) / (2 * b_of(rho)) - 1


def rho_from_variance(v):
    return brentq(lambda rho: variance_of(rho) - v, 1.01, 60, xtol=1e-13)


def strength_from_variance(v):
    rho = rho_from_variance(v)
    return rho * (rho - 2) / 4


def raw_moment(rho, n):
    """Moment of P by quadrature."""
    f = lambda s: a_of(rho) * s**(rho + n) * np.exp(-b_of(rho) * s * s)
    return quad(f, 0, 8, epsabs=1e-13, epsrel=1e-12, limit=200)[0]


# --- constants, variance and monotonicity of the distribution -------------
def variance_by_quadrature(rho):
    return raw_moment(rho, 2) - raw_moment(rho, 1)**2


def variance_slope(rho):
    x = (rho + 1) / 2
    return (1 + variance_of(rho)) / 2 * (
        digamma(x + 1) + digamma(x) - 2 * digamma(x + 0.5))


for rho in (2.0, 3.3, 4.0, 7.5):
    assert abs(raw_moment(rho, 0) - 1) < 1e-9
    assert abs(raw_moment(rho, 1) - 1) < 1e-9
    assert abs(variance_by_quadrature(rho) - variance_of(rho)) < 1e-9
    numeric = (variance_by_quadrature(rho + 1e-3)
               - variance_by_quadrature(rho - 1e-3)) / 2e-3
    assert abs(numeric - variance_slope(rho)) < 1e-6
    assert numeric < 0
assert abs(variance_by_quadrature(4.0) - (45 * np.pi / 128 - 1)) < 1e-9
scan = [variance_by_quadrature(r) for r in np.linspace(1.1, 20, 60)]
assert np.all(np.diff(scan) < 0)

# --- inference from the datum ---------------------------------------------
measured = 0.1045
rho_inferred = rho_from_variance(measured)
strength = strength_from_variance(measured)
strength_low = strength_from_variance(measured + 5e-5)
strength_high = strength_from_variance(measured - 5e-5)
assert strength_low < 2 < strength_high
assert abs(strength - 2) < 0.01

# --- many steps on a ring: is the product state an eigenstate? ------------
mp.mp.dps = 40


def local_energy(positions, g):
    """(H Psi)/Psi in units (kT)^2/beta, ring length = number of steps."""
    n = len(positions)
    lam = (1 + mp.sqrt(1 + 4 * mp.mpf(g))) / 2

    def psi(x):
        value = mp.mpf(1)
        for i in range(n):
            for j in range(i):
                value *= abs(mp.sin(mp.pi * (x[i] - x[j]) / n))**lam
        return value

    h = mp.mpf(10)**(-9)
    centre = psi(positions)
    energy = mp.mpf(0)
    for i in range(n):
        up, down = list(positions), list(positions)
        up[i] += h
        down[i] -= h
        energy -= (psi(up) + psi(down) - 2 * centre) / (2 * h**2 * centre)
        for j in range(i):
            d = positions[i] - positions[j]
            energy += g * (mp.pi / n)**2 / mp.sin(mp.pi * d / n)**2
    return energy, lam


for g in (2.0, 1.3):
    for point in ([0.1, 0.9, 2.3, 3.1], [0.0, 1.2, 1.9, 3.3]):
        energy, lam = local_energy([mp.mpf(p) for p in point], g)
        expected = lam**2 * mp.pi**2 * 4 * (4**2 - 1) / (6 * 4**2)
        assert abs(energy - expected) < 1e-10

# --- worked example: rough values for vicinal Si(111) ---------------------
T = 1200.0
beta = 0.3
L = 10.0
kT = constants.k * T / constants.e
A = strength * kT**2 / beta


def two_step_widths(repulsion, rho_well):
    """Mean and normalised variance of the gap of two fluctuating steps,
    from the transfer matrix along the steps, in a parabolic well."""
    dy, n = 0.5, 450
    r = (np.arange(n) + 0.5) * 3 * L / n
    well = kT**2 / beta * (b_of(rho_well) / L**2)**2
    cost = repulsion / r**2 + well * r**2
    half = np.exp(-cost * dy / (2 * kT))
    hop = np.exp(-beta * (r[:, None] - r[None, :])**2 / (4 * kT * dy))
    vec = eigh(half[:, None] * hop * half[None, :],
               subset_by_index=[n - 1, n - 1])[1][:, 0]
    p = vec**2 / np.sum(vec**2)
    mean = np.sum(p * r)
    return mean, np.sum(p * r * r) / mean**2 - 1


tm_mean, tm_variance = two_step_widths(A, rho_inferred)
assert abs(tm_mean / L - 1) < 0.005
assert abs(tm_variance / measured - 1) < 0.01
other = two_step_widths(3 * A, 1 + np.sqrt(1 + 12 * strength))[1]
assert abs(other / variance_of(1 + np.sqrt(1 + 12 * strength)) - 1) < 0.01

# --- exact gap variance of many steps at rho = 4 --------------------------
nodes, weights = np.polynomial.legendre.leggauss(32)


def parity_determinant(t, sign):
    x = t / 4 * (nodes + 1)
    w = np.sqrt(t / 4 * weights)
    kernel = (np.sinc(x[:, None] - x[None, :])
              + sign * np.sinc(x[:, None] + x[None, :]))
    return np.linalg.det(np.eye(len(x)) - w[:, None] * kernel * w[None, :])


t_nodes, t_weights = np.polynomial.legendre.leggauss(60)
t_max = 10.0
exact_variance = sum(
    t_max / 2 * w * 0.5 * (parity_determinant(t_max / 2 * (u + 1), 1)
                           + parity_determinant(t_max / 2 * (u + 1), -1))
    for u, w in zip(t_nodes, t_weights)) - 1

size, gaps = 100, []
radius = np.sqrt(2 * 4 * size)
for _ in range(1000):
    diagonal = rng.normal(size=size)
    off = np.sqrt(rng.chisquare(4 * np.arange(size - 1, 0, -1)) / 2)
    levels = eigh_tridiagonal(diagonal, off, eigvals_only=True)[25:76]
    middle = (levels[1:] + levels[:-1]) / 2
    density = 2 * size / (np.pi * radius**2) * np.sqrt(radius**2 - middle**2)
    gaps.append(np.diff(levels) * density)
gaps = np.array(gaps)
sampled_variance = gaps.var() / gaps.mean()**2
assert abs(sampled_variance - exact_variance) < 0.003
strength_exact = strength_from_variance(exact_variance)
assert abs(strength_exact - 2) < 0.1

# --- errors of a real measurement, tested on simulated terraces -----------
terraces = 1000
edge_error = 0.3
miscut_spread = 0.05
lattice = 0.543
row = lattice * np.sqrt(3 / 8)
m2 = variance_by_quadrature(rho_inferred)
raw = [raw_moment(rho_inferred, n) for n in range(5)]
m3 = raw[3] - 3 * raw[2] + 2
m4 = raw[4] - 4 * raw[3] + 6 * raw[2] - 3
sampling_sd = np.sqrt((m4 - m2**2 - 4 * m2 * m3 + 4 * m2**3) / terraces)
edge_extra = 2 * (edge_error / L)**2
miscut_extra = miscut_spread**2 * (1 + measured)
row_extra = (row / L)**2 / 12

s = np.sqrt(rng.gamma((rho_inferred + 1) / 2, size=(2000, terraces))
            / b_of(rho_inferred))


def cv2(x):
    return x.var() / x.mean()**2


base = cv2(s)
scatter = (s.var(axis=1) / s.mean(axis=1)**2).std()
assert abs(scatter / sampling_sd - 1) < 0.08
edges = rng.normal(scale=edge_error / L, size=(2000, terraces + 1))
assert abs((cv2(s + np.diff(edges, axis=1)) - base) / edge_extra - 1) < 0.1
local = 1 + miscut_spread * rng.normal(size=(2000, 1))
assert abs((cv2(s * local) - base) / miscut_extra - 1) < 0.15
rounded = np.round(s * L / row) * row / L
assert abs((cv2(rounded) - base) / row_extra - 1) < 0.2

strength_slope = (rho_inferred - 1) / 2 / variance_slope(rho_inferred)
numeric = (strength_from_variance(measured + 1e-5)
           - strength_from_variance(measured - 1e-5)) / 2e-5
assert abs(numeric / strength_slope - 1) < 1e-4
sampling_strength = abs(strength_slope) * sampling_sd

# --- step flow: damping of width differences by one-sided feeding ---------
relaxation_time = 1.0
growth_nm_min = 10.0
sublimation = 1e-4
bilayer = lattice / np.sqrt(3)
growth = growth_nm_min / 60 / bilayer
shift = np.roll(np.eye(40), 1, axis=1)
one_sided = np.linalg.eigvals(growth * (shift - np.eye(40)))
two_sided = np.linalg.eigvals(growth * (shift - shift.T) / 2)
assert abs(-one_sided.real.min() - 2 * growth) < 1e-8
assert np.max(np.abs(two_sided.real)) < 1e-8
growth_ratio = 2 * growth * relaxation_time
sublimation_ratio = 2 * sublimation * relaxation_time
safe_growth = 0.01 / (2 * relaxation_time) * bilayer * 60

collision_length = L**2 * beta / kT

print("INFERENCE")
print(f"measured normalised variance        {measured:.4f}")
print(f"variance at rho = 4                 {variance_of(4.0):.6f}")
print(f"b at rho = 4                        {b_of(4.0):.5f}")
print(f"a at rho = 4                        {a_of(4.0):.5f}")
print(f"rho from measured variance          {rho_inferred:.4f}")
print(f"A beta/(kT)^2 from variance         {strength:.4f}")
print(f"  lowest within rounding            {strength_low:.4f}")
print(f"  highest within rounding           {strength_high:.4f}")
print(f"d variance/d rho                    {variance_slope(rho_inferred):.5f}")
print(f"d strength/d variance               {strength_slope:.2f}")
print(f"variance without repulsion (rho=2)  {variance_of(2.0):.4f}")
print("MANY-STEP CHECK AT rho = 4")
print(f"exact gap variance (determinants)   {exact_variance:.6f}")
print(f"gap variance, random matrices       {sampled_variance:.4f}")
print(f"strength inferred from exact gaps   {strength_exact:.4f}")
print("EXAMPLE, rough Si(111) values")
print(f"temperature                         {T:.0f} K")
print(f"kT                                  {kT:.5f} eV")
print(f"stiffness                           {beta:.2f} eV/nm")
print(f"mean terrace width                  {L:.1f} nm")
print(f"standard deviation of width         {np.sqrt(measured)*L:.3f} nm")
print(f"repulsion A                         {A:.5f} eV nm")
print(f"repulsion A                         {10*A:.4f} eV angstrom")
print(f"A/L^2 at mean width                 {1000*A/L**2:.4f} meV/nm")
print(f"transfer matrix: mean width         {tm_mean:.3f} nm")
print(f"transfer matrix: variance           {tm_variance:.5f}")
print(f"collision length                    {collision_length:.1f} nm")
print(f"rms slope over that length          {L/collision_length:.4f}")
print("NEGLECTED EFFECTS")
print(f"terraces sampled                    {terraces}")
print(f"sampling sd of variance             {sampling_sd:.5f}")
print(f"sampling sd of strength             {sampling_strength:.3f}")
for name, size_in, unit, extra in (
        ("edge error", edge_error, "nm", edge_extra),
        ("miscut spread", 100 * miscut_spread, "%", miscut_extra),
        ("atomic row", row, "nm", row_extra)):
    true_strength = strength_from_variance(measured - extra)
    print(f"{name}: size                 {size_in:.3f} {unit}")
    print(f"  variance added                    {extra:.6f}")
    print(f"  strength after removing it        {true_strength:.4f}")
print(f"thermal relaxation time (rough)     {relaxation_time:.1f} s")
print(f"growth rate                         {growth_nm_min:.1f} nm/min")
print(f"growth rate                         {growth:.3f} bilayer/s")
print(f"flow/thermal rate, growth           {growth_ratio:.3f}")
print(f"sublimation rate (rough)            {sublimation:.1e} bilayer/s")
print(f"flow/thermal rate, sublimation      {sublimation_ratio:.1e}")
print(f"growth rate for ratio 0.01          {safe_growth:.3f} nm/min")
print("every check passed")
```

Running it gives:

```
INFERENCE
measured normalised variance        0.1045
variance at rho = 4                 0.104466
b at rho = 4                        2.26354
a at rho = 4                        11.59746
rho from measured variance          3.9984
A beta/(kT)^2 from variance         1.9977
  lowest within rounding            1.9942
  highest within rounding           2.0011
d variance/d rho                    -0.02169
d strength/d variance               -69.11
variance without repulsion (rho=2)  0.1781
MANY-STEP CHECK AT rho = 4
exact gap variance (determinants)   0.104098
gap variance, random matrices       0.1028
strength inferred from exact gaps   2.0256
EXAMPLE, rough Si(111) values
temperature                         1200 K
kT                                  0.10341 eV
stiffness                           0.30 eV/nm
mean terrace width                  10.0 nm
standard deviation of width         3.233 nm
repulsion A                         0.07120 eV nm
repulsion A                         0.7120 eV angstrom
A/L^2 at mean width                 0.7120 meV/nm
transfer matrix: mean width         9.998 nm
transfer matrix: variance           0.10456
collision length                    290.1 nm
rms slope over that length          0.0345
NEGLECTED EFFECTS
terraces sampled                    1000
sampling sd of variance             0.00467
sampling sd of strength             0.323
edge error: size                 0.300 nm
  variance added                    0.001800
  strength after removing it        2.1260
miscut spread: size                 5.000 %
  variance added                    0.002761
  strength after removing it        2.1979
atomic row: size                 0.333 nm
  variance added                    0.000092
  strength after removing it        2.0040
thermal relaxation time (rough)     1.0 s
growth rate                         10.0 nm/min
growth rate                         0.532 bilayer/s
flow/thermal rate, growth           1.063
sublimation rate (rough)            1.0e-04 bilayer/s
flow/thermal rate, sublimation      2.0e-04
growth rate for ratio 0.01          0.094 nm/min
every check passed
```
